# Limiting native-oxide thickness is a rate threshold, not an equilibrium: verification in Python

```python
# Result under test: the "limiting thickness" of a native oxide is the point
# where a continuing growth law passes a chosen rate threshold r:
#   dX/dt = u exp(X1/X),  X1 = q a V/(kT),  u = d nu exp(-W/(kT))
#   age(X) = X E2(X1/X)/u,  X_L = q a V/(W - kT ln(d nu/r))
# X thickness (nm), q ion charge (units of e), a half-jump (nm), V Mott
# potential (V), W entry barrier (eV), d oxide thickness per ion layer (nm),
# nu attempt frequency (1/s), E2 exponential integral, s = X1/X.
# Growth stops only if the reaction affinity A per ion vanishes.
# Parameters are rough values in the regime of aluminium in room air.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expn

T0, q, a, V, W = 300.0, 3, 0.2, 1.6, 1.6
d, nu, omega = 0.25, 1e13, 0.025      # omega: oxide volume per ion, nm^3
day, year = const.day, const.Julian_year
kB = const.k / const.e                # eV/K
kT = kB * T0
X1 = q * a * V / kT
u = d * nu * np.exp(-W / kT)


def rate(X):
    return u * np.exp(X1 / X)


def age(X):
    return X * expn(2, X1 / X) / u


def thickness(t):
    return brentq(lambda X: np.log(age(X) / t), 0.2, X1, xtol=1e-13)


def limit_thickness(r, T=T0, barrier=W):
    return q * a * V / (barrier - kB * T * np.log(d * nu / r))


# --- Affinity, not length, decides whether a hopping chain carries a flux ---
def chain_flux(n, A, k):
    """Net flux over forward entry rate; A in kT, k = n+1 bare jump rates."""
    f = k * np.exp(A / (2 * (n + 1)))
    b = k * np.exp(-A / (2 * (n + 1)))
    M, rhs = np.zeros((n, n)), np.zeros(n)
    for i in range(n):
        M[i, i] = -(b[i] + f[i + 1])
        if i > 0:
            M[i, i - 1] = f[i]
        if i < n - 1:
            M[i, i + 1] = b[i + 1]
    rhs[0] -= f[0]
    rhs[-1] -= b[n]
    c = np.linalg.solve(M, rhs)
    return (f[0] - b[0] * c[0]) / f[0]


rng = np.random.default_rng(1)
for n in (3, 12, 30):
    slow_entry = np.ones(n + 1)
    slow_entry[0] = 1e-6
    for A in (-1.0, 0.5, 3.0):
        # remaining resistance of the fast jumps is of order n*1e-6
        assert abs(chain_flux(n, A, slow_entry) - (1 - np.exp(-A))) < 3e-4
        assert chain_flux(n, A, rng.uniform(0.1, 1, n + 1)) * A > 0
    assert abs(chain_flux(n, 0.0, slow_entry)) < 1e-9
    assert abs(chain_flux(n, 0.0, rng.uniform(0.1, 1, n + 1))) < 1e-9

# --- Age of the film: quadrature of dt = dX/rate against the closed form ---
for X in (1.0, 2.0, 4.0):
    area = quad(lambda x: np.exp(X1 / X - X1 / x), 0, X,
                epsabs=0, epsrel=1e-10, limit=200)[0]
    assert abs(area * np.exp(-X1 / X) / u / age(X) - 1) < 1e-8

# --- Direct integration in ln t; two different starts end on one curve ---
times = np.array([day, year, 100 * year])
for start in (0.9, 1.1):
    sol = solve_ivp(lambda z, X: u * np.exp(z + X1 / X),
                    (np.log(1e-3), np.log(times[-1])), [start],
                    method="Radau", t_eval=np.log(times),
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    for X_num, t in zip(sol.y[0], times):
        assert abs(X_num - thickness(t)) < 1e-5


# --- Inverse-logarithmic slope and its bounds ---
def slope(s):
    return s * np.exp(s) * expn(2, s)


h = 1e-3
for t in (1.0, day, year, 100 * year):
    s = X1 / thickness(t)
    numeric = (X1 / thickness(t * np.exp(-h))
               - X1 / thickness(t * np.exp(h))) / (2 * h)
    assert abs(numeric - slope(s)) < 1e-5
    assert s / (s + 2) < numeric < s / (s + 1)
s_small = X1 / thickness(1.0)
# next terms of the large-s expansion are of order 2/s
assert abs(s_small + 2 * np.log(s_small) - np.log(X1 / u)) < 2 / s_small


# --- Threshold: locate it on the growth curve by finite differences ---
def measured_rate(t):
    return (thickness(t * np.exp(h)) - thickness(t * np.exp(-h))) / (2 * h * t)


thresholds = {"hour": d / const.hour, "day": d / day,
              "year": d / year, "century": d / (100 * year)}
found = {}
for name, r in thresholds.items():
    z = brentq(lambda y: np.log(measured_rate(np.exp(y)) / r), 0.0, np.log(1e13))
    t_r, XL = np.exp(z), limit_thickness(r)
    s = X1 / XL
    assert abs(thickness(t_r) - XL) < 1e-5
    assert XL / (r * (s + 2)) < t_r < XL / (r * (s + 1))
    found[name] = (XL, t_r)
r_day = thresholds["day"]
XL_day = found["day"][0]

# --- Temperature above which the one-way law at fixed V never falls below r ---
T_none = W / (kB * np.log(d * nu / r_day))
very_thick = 1e9
for T, above in ((0.99 * T_none, False), (1.01 * T_none, True)):
    slowest = d * nu * np.exp(-(W - q * a * V / very_thick) / (kB * T))
    assert (slowest > r_day) == above

# --- Neglected effect: curvature of the barrier (tilted cosine) ---
def cosine_barrier(F):
    g = q * F * 2 * a / (np.pi * W)
    return W * (np.sqrt(1 - g * g) - g * np.arccos(g))


F_day = V / XL_day
x = np.linspace(-a / 2, 1.5 * a, 400001)
U = W / 2 * (1 - np.cos(np.pi * x / a)) - q * F_day * x
top = np.argmax(U)
assert 0 < top < len(x) - 1
assert abs(U[top] - U[:top].min() - cosine_barrier(F_day)) < 1e-7
curvature_factor = np.exp(-(cosine_barrier(F_day) - (W - q * a * F_day)) / kT)


def limit_cosine(r):
    return brentq(lambda X: cosine_barrier(V / X) - kT * np.log(d * nu / r),
                  0.5, 20.0)


XL_cos_day = limit_cosine(r_day)
XL_cos_year = limit_cosine(thresholds["year"])
assert XL_cos_year > XL_cos_day

# --- Neglected effect: electron supply by tunnelling, bias kT/e ---
phi, mass = 2.0, 0.4                  # barrier at the metal (eV), mass / m_e
c_k = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def tunnel_parts(X):
    K = c_k * X * (2 / 3) * ((phi + V) ** 1.5 - phi ** 1.5) / V
    I = 2 * X * (np.sqrt(phi + V) - np.sqrt(phi)) / (c_k * V)
    return K, I


def electron_supply(X):               # electrons per nm^2 and second
    K, I = tunnel_parts(X)
    G = const.e ** 2 / const.h * np.exp(-2 * K) / (2 * np.pi * I)
    return G * kT / const.e


def electron_demand(X):
    return q * rate(X) / omega


X_test = 3.0
nodes, weights = np.polynomial.legendre.leggauss(30)
pos = (nodes + 1) / 2
k_par = np.linspace(0, 12, 4001)
kappa = np.sqrt(c_k ** 2 * (phi + V * pos[None, :]) + k_par[:, None] ** 2)
action = X_test * (kappa @ weights) / 2
modes = trapezoid(k_par * np.exp(-2 * action), k_par) / (2 * np.pi)
supply_num = 2 * const.e ** 2 / const.h * modes * kT / const.e
# the closed form drops a relative term of about 1/(2 kappa X), some 3 percent
assert abs(supply_num / electron_supply(X_test) - 1) < 0.06
X_el = brentq(lambda X: np.log(electron_supply(X) / electron_demand(X)), 1.5, 15)
assert electron_supply(thickness(year)) > electron_demand(thickness(year))

# --- True equilibrium: affinity against interfacial energy ---
affinity = 8.0                        # eV per ion in air, rough
interface = 1.0 * 1e-18 / const.e * omega / 1.0   # 1 J/m^2 changing over 1 nm
assert interface < affinity
decades_p = affinity / (0.75 * kT * np.log(10))   # 3/4 O2 per ion

# --- Numbers for the text ---
print(f"T = {T0:.0f} K, kT = {kT:.5f} eV, q = {q} e, a = {a} nm")
print(f"V = {V} V, W = {W} eV, d = {d} nm, nu = {nu:.0e} 1/s")
print(f"q a V = {q*a*V:.3f} eV nm, X1 = {X1:.2f} nm, u = {u:.3e} nm/s")
print("film age: thickness, s = X1/X, rate, field")
for name, t in (("1 s", 1.0), ("1 hour", const.hour), ("1 day", day),
                ("30 days", 30 * day), ("1 year", year),
                ("10 years", 10 * year), ("100 years", 100 * year)):
    X = thickness(t)
    print(f"  {name}: {X:.3f} nm, {X1/X:.2f}, {rate(X):.2e} nm/s,"
          f" {10*V/X:.1f} MV/cm")
print("threshold of one layer per ...: r, X_L, s, film age")
for name, (XL, t_r) in found.items():
    print(f"  {name}: {thresholds[name]:.3e} nm/s, {XL:.3f} nm,"
          f" {X1/XL:.2f}, {t_r/day:.3g} days")
print(f"ln(d nu/r), one layer per day: {np.log(d*nu/r_day):.2f}")
Xd, Xy = thickness(day), thickness(year)
sd = X1 / Xd
print(f"gain during the second day: {thickness(2*day)-Xd:.3f} nm")
gain_week = thickness(37 * day) - thickness(30 * day)
print(f"gain in the week after day 30: {gain_week:.3f} nm")
print(f"gain from 1 day to 1 year: {Xy-Xd:.3f} nm")
print(f"wait after day 1 for 0.1 nm more: {age(Xd+0.1)/day-1:.2f} days")
X_later = thickness(age(2.5) + 10 * year)
print(f"2.5 nm film after 10 more years: {X_later:.3f} nm")
print(f"slope -ds/dln t at 1 day: {slope(sd):.4f};"
      f" bounds {sd/(sd+2):.4f}, {sd/(sd+1):.4f}")
X_tan = 1 / (1 / Xd - slope(sd) * np.log(year / day) / X1)
print(f"tangent law from day 1, at 1 year: {X_tan:.3f} nm (full {Xy:.3f} nm)")
t_div = day * np.exp(sd / slope(sd))
print(f"tangent law diverges at {t_div/year:.2e} years")
print(f"full law at that time: {thickness(t_div):.1f} nm")
print(f"X_L (layer per day) for W = {W-0.1:.1f} eV:"
      f" {limit_thickness(r_day, barrier=W-0.1):.3f} nm")
print(f"X_L (layer per day) for W = {W+0.1:.1f} eV:"
      f" {limit_thickness(r_day, barrier=W+0.1):.3f} nm")
print(f"X_L (layer per day) at 330 K: {limit_thickness(r_day, T=330.0):.3f} nm")
print(f"one-way law at fixed V: no X_L for a layer per day above {T_none:.0f} K")
print(f"cosine barrier: rate factor at X_L(day) {curvature_factor:.3f}")
print(f"cosine barrier: X_L per day {XL_cos_day:.3f} nm,"
      f" per year {XL_cos_year:.3f} nm")
print(f"tunnelling: barrier {phi} eV at metal, {phi+V:.1f} eV outside,"
      f" mass {mass} m_e")
print(f"oxide volume per ion: {omega} nm^3")
print(f"at 1 year: electron supply {electron_supply(Xy):.2e},"
      f" demand {electron_demand(Xy):.2e} per nm^2 s")
print(f"supply meets demand at {X_el:.2f} nm, age {age(X_el)/year:.3g} years")
print(f"affinity (rough input): {affinity} eV per ion")
print(f"reverse/forward rate: 10^-{affinity/(kT*np.log(10)):.0f}")
print(f"interfacial term, 1 J/m^2 over 1 nm: {interface:.3f} eV per ion")
print(f"O2 pressure drop needed for equilibrium: {decades_p:.0f} decades")
print("every check passed")
```

It prints:

```
T = 300 K, kT = 0.02585 eV, q = 3 e, a = 0.2 nm
V = 1.6 V, W = 1.6 eV, d = 0.25 nm, nu = 1e+13 1/s
q a V = 0.960 eV nm, X1 = 37.13 nm, u = 3.305e-15 nm/s
film age: thickness, s = X1/X, rate, field
  1 s: 1.234 nm, 30.09, 3.85e-02 nm/s, 13.0 MV/cm
  1 hour: 1.653 nm, 22.46, 1.88e-05 nm/s, 9.7 MV/cm
  1 day: 1.899 nm, 19.55, 1.02e-06 nm/s, 8.4 MV/cm
  30 days: 2.254 nm, 16.48, 4.73e-08 nm/s, 7.1 MV/cm
  1 year: 2.605 nm, 14.25, 5.12e-09 nm/s, 6.1 MV/cm
  10 years: 3.035 nm, 12.24, 6.81e-10 nm/s, 5.3 MV/cm
  100 years: 3.619 nm, 10.26, 9.46e-11 nm/s, 4.4 MV/cm
threshold of one layer per ...: r, X_L, s, film age
  hour: 6.944e-05 nm/s, 1.562 nm, 23.77, 0.0101 days
  day: 2.894e-06 nm/s, 1.803 nm, 20.59, 0.321 days
  year: 7.922e-09 nm/s, 2.528 nm, 14.69, 223 days
  century: 7.922e-11 nm/s, 3.682 nm, 10.08, 4.51e+04 days
ln(d nu/r), one layer per day: 41.30
gain during the second day: 0.063 nm
gain in the week after day 30: 0.026 nm
gain from 1 day to 1 year: 0.706 nm
wait after day 1 for 0.1 nm more: 1.93 days
2.5 nm film after 10 more years: 3.045 nm
slope -ds/dln t at 1 day: 0.9108; bounds 0.9072, 0.9513
tangent law from day 1, at 1 year: 2.619 nm (full 2.605 nm)
tangent law diverges at 5.75e+06 years
full law at that time: 17.8 nm
X_L (layer per day) for W = 1.5 eV: 2.221 nm
X_L (layer per day) for W = 1.7 eV: 1.518 nm
X_L (layer per day) at 330 K: 2.256 nm
one-way law at fixed V: no X_L for a layer per day above 450 K
cosine barrier: rate factor at X_L(day) 0.248
cosine barrier: X_L per day 1.672 nm, per year 2.400 nm
tunnelling: barrier 2.0 eV at metal, 3.6 eV outside, mass 0.4 m_e
oxide volume per ion: 0.025 nm^3
at 1 year: electron supply 1.21e+00, demand 6.14e-07 per nm^2 s
supply meets demand at 4.44 nm, age 981 years
affinity (rough input): 8.0 eV per ion
reverse/forward rate: 10^-134
interfacial term, 1 J/m^2 over 1 nm: 0.156 eV per ion
O2 pressure drop needed for equilibrium: 179 decades
every check passed
```
